Inverse-time decay of excess strain in the Dodson-Tsao equation

**1. Definitions and conventions**

A thin film of fixed thickness h is held at fixed temperature on a thick substrate. Strains are counted as positive magnitudes, whether the film is compressed or stretched.

- f is the misfit, the elastic strain of the film before any relaxation.
- γ(t) is the strain relaxed by misfit dislocations up to time t. The elastic strain is then f − γ.
- r is the elastic strain left at mechanical equilibrium. It depends on h and is constant here.
- x = f − r − γ is the excess strain, the part that can still relax.
- γ₀ is a constant source strain, standing for dislocations present at the start.
- C is a rate constant in 1/s. It contains the elastic stiffness and the dislocation mobility, and so depends on temperature.

The Dodson-Tsao equation is

dγ/dt = C (f − r − γ)² (γ + γ₀), γ(0) = 0. (1)

Its form follows from three model assumptions. The number of dislocations is proportional to γ + γ₀. Their glide speed is proportional to the excess stress, hence to x. The number of new dislocations produced per dislocation and per unit glide length is also proportional to x. The growth rate of the number is the product of number, speed and multiplication per length, which gives x²(γ + γ₀). Since γ₀ is constant, the growth rate of γ + γ₀ is dγ/dt.

Three abbreviations are used:

x₀ = f − r, A = x₀ + γ₀, u₀ = γ₀/x₀.

**2. Theorem**

Let C, γ₀, f and r be constants with C > 0, γ₀ > 0 and f > r. Then the solution of (1) has these properties.

(a) x(t) stays positive, decreases steadily and tends to zero.

(b) Time and excess strain are related by

C t = (1/A)(1/x − 1/x₀) + (1/A²) ln{x₀(A − x)/[x(A − x₀)]}. (2)

(c) At late time x decays as inverse time:

C A t x → 1, or x ≈ 1/(C A t). (3)

(d) The decay is slower than any exponential: for every k > 0, x exp(kt) → ∞.

The quantity that vanishes is the excess strain. The total elastic strain, r + x, tends to r.

**3. Lemma 1: the excess strain falls but stays positive**

Because f − r is constant, dx/dt = −dγ/dt. Also γ = x₀ − x, so γ + γ₀ = A − x. Equation (1) becomes

dx/dt = −C x²(A − x). (4)

The constants x = 0 and x = A both solve (4). Its right side is a polynomial, so solutions are unique and two different ones cannot meet. The initial value x₀ = A − γ₀ lies strictly between 0 and A, so x(t) remains there. In that interval the right side is negative, and x decreases. Being bounded, the solution exists for all t ≥ 0. ∎

**4. Lemma 2: partial fractions**

Seek constants a, b and c such that

1/[x²(A − x)] = a/x² + b/x + c/(A − x).

Multiplication by x²(A − x) gives

1 = a(A − x) + b x(A − x) + c x².

Setting x = 0 gives a = 1/A. Setting x = A gives c = 1/A². The terms linear in x must cancel, so −a + bA = 0 and b = 1/A². The quadratic terms then cancel as well, because −b + c = 0. Hence

1/[x²(A − x)] = 1/(A x²) + 1/(A² x) + 1/[A²(A − x)]. ∎ (5)

The first term comes from the double zero of the rate at x = 0. Its integral grows as 1/x, whereas that of the second grows as ln(1/x). The first therefore controls the late time.

**5. Proof of (a) and (b)**

Separate the variables in (4) and integrate from time 0, where the strain is x₀, to time t, where it is x. Reversing the limits absorbs the minus sign:

C t = ∫ from x to x₀ of dy/[y²(A − y)].

By (5), an antiderivative is

−1/(A y) + (1/A²) ln y − (1/A²) ln(A − y).

The last sign is negative because the derivative of ln(A − y) is −1/(A − y). The value at x₀ minus the value at x is

C t = 1/(A x) − 1/(A x₀) + (1/A²){ln[x₀/(A − x₀)] − ln[x/(A − x)]}.

Combining the logarithms gives (2). Equation (2) assigns a finite time to each x between 0 and x₀, and that time grows without limit as x → 0. With Lemma 1, this proves (a). ∎

**6. Explicit solution**

Define the dimensionless variables

u = A/x − 1 = (A − x)/x, τ = C A² t.

At t = 0, u = (A − x₀)/x₀ = γ₀/x₀ = u₀. Multiply (2) by A². The first part becomes A/x − A/x₀ = u − u₀, and the logarithm becomes ln(u/u₀). Thus

u + ln u = s, s = τ + u₀ + ln u₀. (6)

Exponentiation gives u exp(u) = exp(s), which defines the principal Lambert function W:

u = W(exp(s)), x = A/[1 + W(exp(s))]. (7)

**7. Proof of (c) and (d)**

Take t large enough that s ≥ 1. The function u + ln u increases with u and equals 1 at u = 1, so u ≥ 1. Then ln u ≥ 0, and (6) gives u ≤ s. It follows that ln u ≤ ln s, so u = s − ln u ≥ s − ln s. Therefore

A/(1 + s) ≤ x ≤ A/(1 + s − ln s). (8)

Since C A t = τ/A, multiplying by C A t gives

τ/(1 + s) ≤ C A t x ≤ τ/(1 + s − ln s).

The difference s − τ is constant, and ln s/τ → 0. Both bounds tend to 1, which proves (3).

For (d), write x exp(kt) = (t x) exp(kt)/t. The factor t x tends to the positive number 1/(C A), while exp(kt)/t grows without limit. ∎

**Corollary: the first correction.** From (8), u/s = 1 + O(ln s/s). Hence ln u = ln s + O(ln s/s). Also ln s = ln τ + O(1/τ). Substitution in u = s − ln u gives

1 + u = τ − [ln(τ/u₀) − u₀ − 1] + O(ln τ/τ).

Since C A t x = τ/(1 + u), expansion of the reciprocal yields

C A t x = 1 + [ln(τ/u₀) − u₀ − 1]/τ + O((ln τ/τ)²). (9)

The correction is logarithmically larger than 1/τ, so a simple inverse-time fit converges slowly.

**8. Remark: why the decay is not exponential**

An exponential has a constant fractional decay rate. Here (4) gives

−(1/x) dx/dt = C x(A − x),

which vanishes with x. As the excess stress disappears, the dislocations glide more slowly and also multiply less over each unit of length. Two factors of x are lost together.

To isolate this cause, replace x² by xⁿ, with a rate constant Cₙ. For small x,

dx/dt ≈ −Cₙ A xⁿ.

If n = 1, x decays exponentially with rate C₁A. If n > 1, division by xⁿ and integration give

x^(−(n−1)) ≈ (n − 1) Cₙ A t,

so x decays as t^(−1/(n−1)). The time needed to halve x is proportional to x^(−(n−1)), and each successive halving takes 2ⁿ⁻¹ times as long as the last. Numerical integration of the full rate law, starting from x/A = 10⁻⁴, gives ratios 0.99996, 1.99993 and 3.99987 for n = 1, 2 and 3. The limiting values are 1, 2 and 4. The inverse-time law thus belongs to n = 2. The exponent changes if the powers of x in speed and multiplication no longer add up to 2.

**9. Remark: the early stage and other limits**

From (4), with γ + γ₀ = A − x,

d ln(γ + γ₀)/dt = C x².

While γ ≪ x₀, the right side is nearly C x₀², and

γ ≈ γ₀[exp(C x₀² t) − 1].

If γ₀ ≪ x₀, the number of dislocations, proportional to γ + γ₀, therefore grows exponentially at first, although the excess strain ends with inverse-time decay.

The rate C x²(A − x) has derivative C x(2A − 3x) with respect to x. Its maximum is at x = 2A/3, where it equals C(4A²/9)(A/3) = 4CA³/27. There u = 1/2, and (6) gives the dimensionless time

τ_peak = 1/2 − u₀ − ln(2u₀).

This applies if u₀ < 1/2. For larger u₀ the film starts at or below x = 2A/3, and the rate falls from the beginning.

As γ₀ → 0 with the other parameters fixed, the peak time grows as ln(1/γ₀). At γ₀ = 0 and γ(0) = 0 the film never relaxes in this model, because it has no source.

In the opposite limit, γ₀ ≫ x₀, the factor A − x lies between γ₀ and A and is nearly constant. Then dx/dt ≈ −C A x², so

x ≈ x₀/(1 + C A x₀ t).

There is no incubation, but the late law is the same.

If the film has already relaxed by g at t = 0, with 0 ≤ g < f − r, one sets x₀ = f − r − g and u₀ = (g + γ₀)/x₀. The constant A = f − r + γ₀ is unchanged. Equations (2) to (9) still hold, and the leading tail does not remember g.

**10. Remark: how to recognise the tail**

Dividing (4) by −x² gives

d(1/x)/dt = C(A − x). (10)

The slope of a plot of 1/x against t tends to C A, although the curve keeps drifting logarithmically away from any fixed line of that slope. The slope is low by the fraction x/A, so it is within 10% of its limit once x ≤ A/10. The slope of a log-log plot is less direct:

−d ln x/d ln t = C t x(A − x) = (C A t x)(1 − x/A).

It contains the elapsed time, including the incubation.

Both tests need an accurate r, because x is the measured elastic strain minus r. The error in r must be small compared with x. In the example below, an error of 1.0 × 10⁻⁴ in r changes the apparent slope of 1/x at x = A/10 by −23% or +36%, depending on its sign.

**11. Worked example: SiGe on silicon**

Consider a 100 nm film of Si₀.₈Ge₀.₂ on Si(001), annealed at 823 K. The inputs are rough typical values: f = 0.0084, C = 30 1/s, γ₀ = 1.0 × 10⁻⁴, Burgers length b = 0.384 nm and Poisson ratio ν = 0.28.

The equilibrium strain follows from an energy balance. Let μ be the shear modulus and M = 2μ(1 + ν)/(1 − ν) the biaxial modulus. For 60° dislocations, the cosine of the angle between line and Burgers vector is 1/2, and each line relieves a length b/2 in the film plane. Two perpendicular arrays then have energy per area

E = M h(f − γ)² + 2γW/(b/2),

where the line energy is modelled by

W = μb²(1 − ν/4)[ln(h/b) + 1]/[4π(1 − ν)].

Setting dE/dγ = 0 gives f − γ = W/(M h b/2), so

r = b(1 − ν/4)[ln(h/b) + 1]/[4π(1 + ν)h] = 1.457 × 10⁻³.

This line energy treats each dislocation as isolated. Near equilibrium the lines are only about 28 nm apart, much less than h, and their interaction lowers r to roughly 0.5 × 10⁻³ to 1.1 × 10⁻³, depending on how the signs of their Burgers vector components are arranged. The lowest value is for equal Burgers vectors within each array, with the screw components of the two arrays forming a stress-free twist. Then r also varies with γ. Including this variation shifts the peak time below by between about −3% and +2% and lowers the excess strains at 10⁴ and 10⁵ s by about 4 to 11%. The example keeps the simpler constant value, which gives

x₀ = 0.008400 − 0.001457 = 0.006943,
A = 0.006943 + 0.000100 = 0.007043,
u₀ = 0.000100/0.006943 = 0.0144,
C A² = 30 × (0.007043)² = 1.488 × 10⁻³ 1/s.

The time unit 1/(C A²) is 672 s. The peak comes at

t_peak = 672 s × [0.5 − 0.0144 − ln(0.0288)] = 2710 s,

or about 0.75 h. At 1000 s the early-stage formula gives γ = 3.25 × 10⁻⁴, while the full solution gives 3.04 × 10⁻⁴. The estimate is 7% high because it ignores the fall of x.

The excess strain is 7.40 × 10⁻⁴ at 10⁴ s, 5.01 × 10⁻⁵ at 10⁵ s and 4.77 × 10⁻⁶ at 10⁶ s. The corresponding products C A t x are 1.56, 1.06 and 1.007. They approach 1 from above because the correction in (9) is positive here. Direct integration of (1) agrees with (7) to a relative 7.4 × 10⁻¹² at the times listed in the numerical output.

The excess strain reaches A/10 at 1.04 × 10⁴ s, or 2.9 h. The numerically found slope of 1/x is then 0.900 C A, as (10) requires.

An exponential continued from 10⁴ s shows the difference. The fractional decay rate there is 1.40 × 10⁻⁴ 1/s. Over the next 9 × 10⁴ s it would reduce x by exp(−12.6), to 2.5 × 10⁻⁹. The solution of (1) is 5.0 × 10⁻⁵, about 20,000 times larger.

**12. Remark: the range in a real film**

The theorem concerns t → ∞ in equation (1), but a real film can leave the model first. The largest omission sized here is blocking: a gliding dislocation must pass the stress fields of misfit dislocations that cross its path. As an order-of-magnitude estimate, take the stress μb/[2π(1 − ν)d] at distance d = h/2 and divide by M:

x_block ≈ b/[2π(1 + ν)h] = 4.8 × 10⁻⁴.

This is 0.068 A. The model reaches it at about 1.4 × 10⁴ s, only a factor 1.3 later than x = A/10. If relaxation stalled there, the excess strain at 10⁵ s would be about ten times the model's value. The estimate uses the stress of one isolated line, although the lines are by then only about 30 nm apart. If they are irregularly spaced, their combined stress variation at h/2 is of the same order. If they are evenly spaced and all have the same Burgers vector, it nearly cancels at that distance, and the estimate does not apply. If the normal and screw components of the Burgers vectors have random signs, a stress of the same order remains even at even spacing. For these parameters and irregular spacing, the inverse-time tail is therefore mainly a mathematical asymptote, with little room to appear in the film. At 1000 nm, with f, C and γ₀ unchanged, the single-line estimate gives x_block/A = 0.006. Dozens of lines then lie within h/2, however, and with irregular spacing their fluctuations add. If successive spacings are independent and scatter by 25 to 100% of their mean, the root-mean-square in-plane stress at h/2, divided by M, is about 0.009 A to 0.036 A for lines with the same Burgers vector. Random signs of the normal and screw components raise the lower value to about 0.013 A. These values are for the normal stress across the lines. A crossing 60° dislocation responds instead to the shear stress resolved on its own slip system. Expressed as an equivalent biaxial strain, its root-mean-square value is about 0.004 A to 0.04 A for equal Burgers vectors, depending on the scatter and on the pair of Burgers vectors, and about 0.03 A for random signs. On this measure the range between A/10 and blocking spans a factor of about 2 to 25 in strain for equal Burgers vectors, and about 3 to 4 for random signs.

Two further corrections, a thermal change of the misfit and an error in the temperature, shift the rate without changing the exponent, provided they remain constant during the anneal. If f is the room-temperature misfit, the different thermal expansion of film and substrate adds roughly 3.5 × 10⁻⁴ to it at 823 K, for a constant Ge–Si expansion difference interpolated linearly in composition. This is 5% of x₀ and raises C A² by 10%. With a rough glide activation energy of 2.2 eV, an anneal 5 K hotter raises C by 21% and so divides all times by 1.21. The value of f is itself rough, because it interpolates linearly between Si and Ge. Measured SiGe lattice constants give a misfit of about 0.00754, which lowers C A² by 23% and moves the peak from 2710 s to about 3400 s.

Finally, dislocations are discrete. Across a width L, one line changes the strain by b/(2L). For L = 10 μm this is 1.9 × 10⁻⁵, which the model reaches at 2.5 × 10⁵ s; for L = 1 cm it is 1.9 × 10⁻⁸, reached at 2.5 × 10⁸ s. Below that strain a continuous γ(t) no longer describes a single film of that width. In the 100 nm example with irregularly spaced lines, the blocking estimate sets the earlier limit in both cases.

Computed values

```
INPUTS (rough typical values)
Ge fraction = 0.20; misfit f = 0.00840
thickness = 100 nm; temperature = 823 K
Burgers length = 0.384 nm; Poisson ratio = 0.28
C = 30.0 1/s; source strain gamma0 = 1.00e-04
DERIVED QUANTITIES
equilibrium strain r = 1.4570e-03
initial excess x0 = 6.9430e-03; A = 7.0430e-03
u0 = 0.01440; C A^2 = 1.4881e-03 1/s
time unit 1/(C A^2) = 672.0 s
tail slope C A = 0.21129 1/s
peak time = 2710.0 s = 0.753 h
peak relaxation rate = 1.5527e-06 1/s
excess strain at peak = 4.6954e-03
HISTORY: t (s), gamma, x, C A t x, -dln(x)/dln(t)
1e+03  3.0424e-04  6.6388e-03  1.4027  0.0805
2e+03  1.2083e-03  5.7347e-03  2.4234  0.4502
3e+03  2.6941e-03  4.2489e-03  2.6933  1.0685
5e+03  4.8452e-03  2.0979e-03  2.2163  1.5561
1e+04  6.2027e-03  7.4030e-04  1.5642  1.3998
3e+04  6.7568e-03  1.8626e-04  1.1807  1.1495
1e+05  6.8930e-03  5.0076e-05  1.0581  1.0505
1e+06  6.9383e-03  4.7665e-06  1.0071  1.0064
largest relative error of closed solution = 7.4e-12
LATE LIMIT: tau, C A t x
1e+03  1.0102260
1e+04  1.0012450
1e+05  1.0001474
HALVING-TIME RATIOS: power n, ratio
1  0.99996
2  1.99993
3  3.99987
TAIL AND FALSE EXPONENTIAL
x = A/10 at 10364.1 s = 2.879 h
slope of 1/x there, over C A = 0.89999
fractional decay rate at 1e4 s = 1.3998e-04 1/s
x at 1e5 s: true 5.0076e-05, exponential 2.5012e-09
NEGLECTED EFFECTS (rough estimates)
blocking strain = 4.7746e-04; over A = 0.0678
model reaches blocking strain at 13841.5 s
for 1000 nm: blocking strain/A = 0.00575
thermal misfit = 3.498e-04; over x0 = 0.0504
thermal misfit changes C A^2 by factor 1.1018
glide energy = 2.2 eV; +5 K changes C by 1.2060
width 10 um: one-line strain 1.920e-05, reached at 2.526e+05 s
width 1 cm: one-line strain 1.920e-08, reached at 2.465e+08 s
```
